# Mode equation and field jump of a slot waveguide

## Model and conventions

A slot waveguide consists of two rails of high refractive index separated by a layer of lower index, the slot. In the slab model, five layers are stacked along $x$ and are unbounded along $y$ and $z$. The slot has half-width $a$, the outer edges of the rails lie at $x=\pm b$, and each rail has width $d=b-a$.

| Region | Position | Index $n(x)$ |
|---|---|---|
| slot | $\lvert x\rvert<a$ | $n_s$ |
| rails | $a<\lvert x\rvert<b$ | $n_H$ |
| cladding | $\lvert x\rvert>b$ | $n_c$ |

The premises are as follows.

- Each layer is linear, isotropic, lossless and nonmagnetic. The interfaces are abrupt and carry no free charge or current. Units are SI.
- Each field is the real part of an $x$-dependent amplitude times $e^{i(\beta z-\omega t)}$, with $\beta>0$. Nothing depends on $y$.
- The vacuum wavelength is $\lambda$, the vacuum wavenumber is $k_0=\omega/c=2\pi/\lambda$, and the effective index is $N=\beta/k_0$.
- A TM mode has its magnetic field along $y$, with amplitude $H(x)$. The mode is called even if $H(-x)=H(x)$ and odd if $H(-x)=-H(x)$.
- A prime means $d/dx$. The arguments $a^-$ and $a^+$ denote the limits at $x=a$ from the slot side and the rail side, and $b^-$ and $b^+$ those at $x=b$ from the rail side and the cladding side. Angles are in radians.

We seek modes that vanish as $\lvert x\rvert\to\infty$ and whose effective index lies in the range

$$\max(n_s,n_c)<N<n_H. \tag{1}$$

## Problem 1. One equation for the TM field

*Express the electric field through $H$, find the differential equation for $H$, and state what is continuous at an interface.*

**Solution.** With the chosen time dependence, the curl equations are

$$\nabla\times\mathbf H=-i\omega\varepsilon_0n^2\mathbf E,\qquad \nabla\times\mathbf E=i\omega\mu_0\mathbf H .$$

The curl of a magnetic field along $y$ has the amplitude $(-i\beta H,\,0,\,H')$. The first equation therefore gives $E_y=0$ and

$$E_x=\frac{\beta H}{\omega\varepsilon_0n^2},\qquad E_z=\frac{iH'}{\omega\varepsilon_0n^2}. \tag{2}$$

The $y$ component of the second equation is $i\beta E_x-E_z'=i\omega\mu_0H$. Inserting (2) and using $\omega^2\varepsilon_0\mu_0=k_0^2$ gives

$$\left(\frac{H'}{n^2}\right)'+\left(k_0^2-\frac{\beta^2}{n^2}\right)H=0 .$$

Inside a layer the index is constant, so this reduces to

$$H''=k_0^2\,(N^2-n^2)\,H. \tag{3}$$

The tangential components of $\mathbf H$ and $\mathbf E$ are continuous at an interface. Here they are $H$ and $E_z$, so by (2)

$$H\quad\text{and}\quad \frac{H'}{n^2}\quad\text{are continuous.} \tag{4}$$

Equations (3) and (4) have real coefficients, so $H$ can be taken real. Because $n(-x)=n(x)$, the even and odd parts of any solution are solutions themselves. It is therefore enough to treat each parity separately on $x\ge0$.

## Problem 2. The even field in each layer

*Write down the even solution of (3) in the slot, the rail and the cladding.*

**Solution.** In the range (1), the factor $N^2-n^2$ is negative in the rails and positive elsewhere. Define the rail wavenumber $k$ and the decay constants $\gamma_s$ of the slot and $\gamma_c$ of the cladding, all real and positive:

$$k=k_0\sqrt{n_H^2-N^2},\qquad \gamma_s=k_0\sqrt{N^2-n_s^2},\qquad \gamma_c=k_0\sqrt{N^2-n_c^2}. \tag{5}$$

In the slot the solutions are $\cosh\gamma_sx$ and $\sinh\gamma_sx$, and even parity selects the first. In the rail the general real solution is a cosine with a free amplitude and a free phase. In the cladding the condition at infinity selects the decaying exponential. With $H_0=H(0)>0$,

$$H(x)=H_0\begin{cases}\cosh\gamma_sx, & 0\le x\le a,\\ A\cos[k(x-a)-\phi], & a\le x\le b,\\ B\,e^{-\gamma_c(x-b)}, & x\ge b.\end{cases} \tag{6}$$

The amplitude $H_0$ sets the power of the mode. The four unknowns $A$, $\phi$, $B$ and $N$ are to be found from the four conditions that (4) imposes at $x=a$ and $x=b$.

## Problem 3. The mode equation

*Match the field (6) at both walls of the rail and eliminate the amplitudes.*

**Solution.** At $x=a$ the two conditions (4) read

$$\cosh\gamma_sa=A\cos\phi,\qquad \frac{\gamma_s}{n_s^2}\sinh\gamma_sa=\frac{k}{n_H^2}A\sin\phi .$$

Both left sides are positive, so we can choose $A>0$ and $0<\phi<\pi/2$. The first condition gives $A=\cosh(\gamma_sa)/\cos\phi$. Dividing the second by the first gives

$$\boxed{\;\tan\phi=\frac{\gamma_s\,n_H^2}{k\,n_s^2}\tanh\gamma_sa\;} \tag{7}$$

At $x=b$ the conditions are

$$A\cos(kd-\phi)=B,\qquad -\frac{k}{n_H^2}A\sin(kd-\phi)=-\frac{\gamma_c}{n_c^2}B .$$

The amplitude $B$ cannot vanish, since the sine and the cosine of one angle would then both be zero. Dividing the second condition by the first gives the mode equation of the even TM modes:

$$\boxed{\;\tan[k(b-a)-\phi]=\frac{\gamma_c\,n_H^2}{k\,n_c^2}\;} \tag{8}$$

Through (5) and (7), every quantity in (8) is a function of the single unknown $N$.

To remove the branches of the tangent, define a phase for the outer wall,

$$\tan\psi=\frac{\gamma_c\,n_H^2}{k\,n_c^2},\qquad 0<\psi<\frac{\pi}{2}. \tag{9}$$

Equation (8) then says that $kd-\phi$ and $\psi$ differ by an integer multiple of $\pi$:

$$F(N)\equiv kd-\phi-\psi=m\pi. \tag{10}$$

Since $kd>0$ and $\phi+\psi<\pi$, we have $F>-\pi$, so $m=0,1,2,\dots$ The cladding amplitude is $B=(-1)^mA\cos\psi$. Across a rail, the argument of the cosine in (6) runs from $-\phi$ to $\psi+m\pi$, so $H$ has $m$ zeros in each rail. The solution with $m=0$ has no zero and is called the fundamental mode.

## Problem 4. Counting the modes

*Show that (10) has at most one root for each $m$, and find when that root exists. For $n_s=n_c$, count the odd modes as well.*

**Solution.** Raise $N$ at fixed wavelength and geometry. By (5), $k$ falls while $\gamma_s$ and $\gamma_c$ rise. By (7) and (9), both $\phi$ and $\psi$ then rise. Hence $F$ is continuous and strictly decreasing, and it takes each value at most once.

As $N\to n_H$, we have $k\to0$ and both phases tend to $\pi/2$, so $F\to-\pi$. The even mode of order $m$ therefore exists in the range (1) if and only if the limit of $F$ at the lower end of that range exceeds $m\pi$.

For $n_s=n_c$, both decay constants vanish at the lower end, and so do $\phi$ and $\psi$. There $F$ tends to

$$V=k_0d\sqrt{n_H^2-n_s^2}. \tag{11}$$

The condition for the even mode of order $m$ becomes $V>m\pi$. With equal slot and cladding indices, the fundamental mode thus exists for every $d>0$ and every slot width.

For an odd mode, $\sinh\gamma_sx$ replaces $\cosh\gamma_sx$ in (6). The matching of Problem 3 then goes through with $\coth\gamma_sa$ in place of $\tanh\gamma_sa$ in (7). The new $F$ is also strictly decreasing, because

$$\frac{d}{d\gamma_s}\left(\gamma_s\coth\gamma_sa\right)=\frac{\sinh2\gamma_sa-2\gamma_sa}{2\sinh^2\gamma_sa}>0 .$$

At the lower end of the range, $\gamma_s\coth\gamma_sa\to1/a$ and $k\to V/d$. For $n_s=n_c$, the odd mode of order $m$ therefore exists when

$$V>\phi_0+m\pi,\qquad \tan\phi_0=\frac{n_H^2\,d}{n_s^2\,a\,V}. \tag{12}$$

## Problem 5. Closed and wide slots

*Take $n_s=n_c$ and hold $d$ fixed. Find the limits of the fundamental mode for $a\to0$ and $a\to\infty$, and show that they bound $N$.*

**Solution.** For $a\to0$, equation (7) gives $\phi\to0$, and (10) becomes

$$kd=\psi. \tag{13}$$

The rail cosine then has its maximum at $x=0$, and the structure is a single core of width $2d$. Call the root of (13) $N_0$.

For $a\to\infty$, we have $\tanh\gamma_sa\to1$. With $n_s=n_c$ this makes $\phi=\psi$, and (10) becomes

$$kd=2\psi. \tag{14}$$

Both walls now impose the condition of an unbounded cladding, so this is the equation of one isolated rail of width $d$. Call its root $N_\infty$. Both roots exist and are unique by the argument of Problem 4.

At fixed $N$, a larger $a$ increases $\phi$ and lowers $F$. Since $F$ decreases with $N$, the root of $F=0$ moves down as the slot widens. For every finite slot width, therefore,

$$N_\infty<N<N_0. \tag{15}$$

## Problem 6. The field jump

*Find the jump of the normal electric field at the slot wall. For the fundamental mode, compare the field at the wall with the field elsewhere. Find also the jump of the squared total field.*

**Solution.** By (2), $n^2E_x=\beta H/(\omega\varepsilon_0)$. Since $H$ is continuous, so is $n^2E_x$; this is the continuity of the normal displacement field at an interface without free charge. At $x=a$ it reads $n_s^2E_x(a^-)=n_H^2E_x(a^+)$, so

$$\boxed{\;\frac{E_x(a^-)}{E_x(a^+)}=\frac{n_H^2}{n_s^2}\equiv r\;} \tag{16}$$

The normal field rises by the factor $r>1$ on passing from the rail into the slot. The factor contains neither the widths nor the cladding index. The same argument at the outer wall gives $E_x(b^+)/E_x(b^-)=n_H^2/n_c^2$.

Write $E_w=E_x(a^-)$ for the field on the slot side of the wall. Dividing (6) by $n^2$ and inserting $A$ and $B$ gives, for $m=0$,

$$\frac{E_x(x)}{E_w}=\begin{cases}\dfrac{\cosh\gamma_sx}{\cosh\gamma_sa}, & 0\le x<a,\\[2ex] \dfrac{n_s^2}{n_H^2}\,\dfrac{\cos[k(x-a)-\phi]}{\cos\phi}, & a<x<b,\\[2ex] \dfrac{n_s^2}{n_c^2}\,\dfrac{\cos\psi}{\cos\phi}\,e^{-\gamma_c(x-b)}, & x>b.\end{cases} \tag{17}$$

Within the slot the field is smallest at the centre, where it equals $E_w/\cosh\gamma_sa$. Within the rail it is largest at $x=a+\phi/k$, where it equals $E_w/(r\cos\phi)$; this point lies inside the rail because $kd=\phi+\psi>\phi$. The field throughout the slot thus exceeds the largest field in the rails if

$$\frac{r\cos\phi}{\cosh\gamma_sa}>1. \tag{18}$$

The longitudinal component $E_z$ is continuous. By (2) and (6), its magnitude relative to $E_x$ on the rail side of the wall is

$$q=\frac{\lvert E_z(a)\rvert}{\lvert E_x(a^+)\rvert}=\frac{k\tan\phi}{\beta}.$$

The squared total field $\lvert\mathbf E\rvert^2=\lvert E_x\rvert^2+\lvert E_z\rvert^2$ therefore jumps by

$$\frac{\lvert\mathbf E(a^-)\rvert^2}{\lvert\mathbf E(a^+)\rvert^2}=\frac{r^2+q^2}{1+q^2}. \tag{19}$$

Because $r>1$ and $q>0$, this ratio lies between $1$ and $r^2$.

## Problem 7. The power in the slot

*Find the fraction of the power of an even mode that travels in each region.*

**Solution.** The time-averaged Poynting vector along the guide is

$$S_z=\tfrac12\operatorname{Re}(E_xH^*)=\frac{\beta}{2\omega\varepsilon_0}\,\frac{H^2}{n^2}.$$

Since $H$ is continuous, $S_z$ jumps into the slot by the same factor $r$ as $E_x$.

Let $I_s$, $I_H$ and $I_c$ be the integrals of $H^2/(H_0^2n^2)$ over the slot, rail and cladding on the side $x\ge0$. Use $\cosh^2u=(1+\cosh2u)/2$ in the slot and $\cos^2u=(1+\cos2u)/2$ in the rail. At the outer limit of the rail integral, (10) gives $\sin[2(kd-\phi)]=\sin2\psi$. The results are

$$\begin{aligned}I_s&=\frac{1}{n_s^2}\left(\frac a2+\frac{\sinh2\gamma_sa}{4\gamma_s}\right),\\ I_H&=\frac{A^2}{n_H^2}\left(\frac d2+\frac{\sin2\phi+\sin2\psi}{4k}\right),\\ I_c&=\frac{A^2\cos^2\psi}{2\gamma_c\,n_c^2}.\end{aligned} \tag{20}$$

The side $x\le0$ contributes equally. The fractions of the power in the slot, in both rails together and in both claddings together are therefore

$$\Gamma_j=\frac{I_j}{I_s+I_H+I_c},\qquad j=s,H,c. \tag{21}$$

## Problem 8. An oxide slot between nitride rails: the effective index

*An oxide slot of full width 150 nm lies between silicon nitride rails, and the vacuum wavelength is 1064 nm. Model the rails with an assumed index $n_H$ = 2.0 and an assumed width $d$ = 200 nm. Model the slot and an oxide cladding with an assumed index $n_s=n_c$ = 1.45. Count the TM modes and find the effective index of the fundamental mode.*

**Solution.** All numbers from here on belong to the slab model with these assumed parameters. The geometry is $a$ = 75 nm and $b$ = 275 nm, so $k_0a$ = 0.4429 and $k_0d$ = 1.181.

Equations (11) and (12) give $V$ = 1.63 and $\phi_0$ = 1.26. Since $\phi_0<V<\pi$, the model guides one even and one odd TM mode, both with $m=0$.

For the even mode, evaluate $F$ from (5), (7), (9) and (10). At the trial value $N$ = 1.6 it is 0.295, and at $N$ = 1.7 it is −0.308. The sign changes, so the root lies between these values. Solving $F=0$ numerically gives **$N$ = 1.6487**, with the following parameters.

| Quantity | Value |
|---|---|
| $k/k_0$ | 1.1321 |
| $\gamma_s/k_0=\gamma_c/k_0$ | 0.7847 |
| decay length $1/\gamma_s=1/\gamma_c$ | 216 nm |
| $\gamma_sa$ | 0.3476 |
| $\phi$ | 0.4151 |
| $\psi$ | 0.9220 |
| $kd$ | 1.3371 |

The last three rows satisfy $kd=\phi+\psi$. Equations (13) and (14) give $N_0$ = 1.7641 and $N_\infty$ = 1.5658, which enclose the root as (15) requires. With $\coth$ in place of $\tanh$ in (7), the odd mode has the lower effective index 1.4709.

## Problem 9. The same guide: field and power

*For the fundamental mode of Problem 8, find the field jump, the profile of $E_x$ and the division of the power.*

**Solution.** By (16), the normal field jumps into the slot by the factor **$r$ = 1.90**. Equation (17) gives the profile.

| Point | $x$ in nm | $E_x/E_w$ |
|---|---|---|
| slot centre | 0 | 0.943 |
| inner wall, slot side | 75 | 1 |
| inner wall, rail side | 75 | 0.526 |
| maximum in the rail | 137 | 0.574 |
| outer wall, rail side | 275 | 0.347 |
| outer wall, cladding side | 275 | 0.660 |

The left side of (18) is 1.64, so the condition is met. The field at the slot centre also exceeds the largest field in the cladding. The normal field is therefore larger at every point of the slot than at any point outside it.

At the inner wall $q$ = 0.303. By (19), the squared total field jumps by 3.40, compared with $r^2$ = 3.62 for the squared normal component.

Equations (20) and (21) put 31.7 % of the power in the slot, 46.9 % in the rails and 21.5 % in the cladding. The mean of $S_z$ over the slot, divided by its mean over the rails, is $(I_s/a)/(I_H/d)$ = 1.80.

## Problem 10. The same slot and rails without the outer oxide

*Keep the slot, the rails and the wavelength of Problem 8, but set $n_c=1$. Show that the fundamental mode still lies in the range (1), and find how the field jump and the power in the slot change.*

**Solution.** The lower end of the range is now $N=n_s$. There $\gamma_s=0$ and $\phi=0$, while $\gamma_c$ stays positive. The limit of $F$ is

$$V-\arctan\left(\frac{n_H^2}{n_c^2}\sqrt{\frac{n_s^2-n_c^2}{n_H^2-n_s^2}}\right),$$

which equals 0.373. It is positive, so by Problem 4 the fundamental mode exists. Solving (10) and evaluating (16), (17) and (21) gives the comparison below.

| Quantity | Oxide cladding | $n_c=1$ |
|---|---|---|
| effective index $N$ | 1.6487 | 1.5473 |
| inner phase $\phi$ | 0.415 | 0.188 |
| outer phase $\psi$ | 0.922 | 1.31 |
| distance $\phi/k$ from slot wall to rail maximum | 62.1 nm | 25.1 nm |
| cladding decay length $1/\gamma_c$ | 216 nm | 143 nm |
| $E_x(0)/E_w$ | 0.943 | 0.972 |
| jump of $E_x$ into the cladding | 1.90 | 4 |
| jump of $E_x$ into the slot | 1.90 | 1.90 |
| power fraction in the slot $\Gamma_s$ | 31.7 % | 47.2 % |

In this model, lowering the cladding index shortens the outer tail, moves the rail maximum toward the slot and raises the share of the power in the slot from 31.7 % to 47.2 %. The normal field jumps into the 150 nm slot by the same factor, $n_H^2/n_s^2$ = 1.90, with either cladding.